# Cauchy pressure and embedding-function curvature in embedded-atom solids: test program

```python
"""
Result under test: for a cubic embedded-atom crystal with energy per atom
    E = F(rhobar) + (1/2) sum phi(r),   rhobar = sum rho(r),
the Cauchy pressure is C12 - C44 = F''(rhobar) V^2 / Omega,
    V = sum rho'(r) x^2 / r = Omega d(rhobar)/d(Omega).
C are second derivatives of energy in Lagrangian strain; Omega is the atomic
volume. Stress-strain coefficients c obey c12 - c44 = C12 - C44 + 2 P.
Also tested: vacancy energy bounds set by the curvature of F, and the negative
Cauchy pressure produced by an angular energy (K/2) Q:Q, where Q is the
traceless part of sum w(r) n n (n = unit vector to a neighbour).
Lengths in angstrom, energies in eV, elastic constants printed in GPa.
"""
import itertools
import numpy as np
from scipy.constants import e as charge
from scipy.integrate import quad
from scipy.optimize import minimize

GPA = charge * 1e21            # one eV/angstrom^3 in GPa
A_LAT, E_COH = 4.0, 4.0
R0 = A_LAT / np.sqrt(2)
DECAY_RHO, DECAY_PHI = 5.0, 12.0
CUT = 1.5 * A_LAT              # lies between the fourth and fifth shells
K_ANG = 0.3
OMEGA = A_LAT**3 / 4

half = [v for v in itertools.product(range(-4, 5), repeat=3)
        if sum(v) % 2 == 0 and any(v)]
NEIGH = np.array(half) * A_LAT / 2
NEIGH = NEIGH[np.linalg.norm(NEIGH, axis=1) < CUT]
DIST = np.linalg.norm(NEIGH, axis=1)


def weight(r):
    return np.exp(-DECAY_RHO * (r / R0 - 1))


NORM = weight(DIST).sum()


def rho(r):
    return weight(r) / NORM    # makes rhobar = 1 in the reference crystal


def drho(r):
    return -DECAY_RHO / R0 * rho(r)


class Model:
    """F(x) = -B x^s - (dip/2)(x-1)^2 exp(-((x-1)/0.2)^2)."""

    def __init__(self, power, dip_over_b=0.0):
        rep = np.exp(-DECAY_PHI * (DIST / R0 - 1))
        virial_rep = np.sum(-DECAY_PHI * DIST / R0 * rep)
        virial_rho = np.sum(DIST * drho(DIST))
        ratio = power * virial_rho / virial_rep
        self.s = power
        self.B = E_COH / (1 - ratio * rep.sum())
        self.A = 2 * self.B * ratio
        self.dip = dip_over_b * self.B

    def F(self, x):
        y = x - 1
        return -self.B * x**self.s - self.dip / 2 * y**2 * np.exp(-(y / 0.2)**2)

    def dF(self, x, h=1e-4):
        return (self.F(x + h) - self.F(x - h)) / (2 * h)

    def d2F(self, x, h=1e-4):
        return (self.F(x + h) - 2 * self.F(x) + self.F(x - h)) / h**2

    def phi(self, r):
        return self.A * np.exp(-DECAY_PHI * (r / R0 - 1))

    def dphi(self, r):
        return -DECAY_PHI / R0 * self.phi(r)


def site_energy(m, vec, k_ang=0.0):
    r = np.linalg.norm(vec, axis=1)
    total = m.F(rho(r).sum()) + 0.5 * m.phi(r).sum()
    if k_ang:
        n = vec / r[:, None]
        lam = np.einsum('a,ai,aj->ij', weight(r), n, n)
        q = lam - np.eye(3) * np.trace(lam) / 3
        total += 0.5 * k_ang * np.sum(q * q)
    return total


def elastic(m, vec, omega, k_ang=0.0, h=2e-4):
    """C11, C12, C44 from energies of lattices under Lagrangian strain."""
    def energy(e1, e2, gamma):
        eta = np.diag([e1, e2, 0.0])
        eta[0, 1] = eta[1, 0] = gamma / 2
        val, u = np.linalg.eigh(np.eye(3) + 2 * eta)
        stretch = u @ np.diag(np.sqrt(val)) @ u.T
        return site_energy(m, vec @ stretch, k_ang)
    e0 = energy(0, 0, 0)
    c11 = (energy(h, 0, 0) - 2 * e0 + energy(-h, 0, 0)) / h**2
    c44 = (energy(0, 0, h) - 2 * e0 + energy(0, 0, -h)) / h**2
    c12 = (energy(h, h, 0) - energy(h, -h, 0)
           - energy(-h, h, 0) + energy(-h, -h, 0)) / (4 * h**2)
    return np.array([c11, c12, c44]) / omega * GPA


def v_sum(vec):
    r = np.linalg.norm(vec, axis=1)
    return np.sum(drho(r) * vec[:, 0]**2 / r)


def cauchy_formula(m, vec, omega):
    x = rho(np.linalg.norm(vec, axis=1)).sum()
    return m.d2F(x) * v_sum(vec)**2 / omega * GPA


# Periodic cell of 4 x 4 x 4 cubic units, with directed neighbour pairs
basis = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
cells = np.array(list(itertools.product(range(4), repeat=3)))
SITES = (cells[:, None, :] + basis[None]).reshape(-1, 3) * A_LAT


def pair_list(pos):
    d = pos[None] - pos[:, None]
    d -= 4 * A_LAT * np.round(d / (4 * A_LAT))
    r = np.linalg.norm(d, axis=2)
    i, j = np.where((r > 0.1) & (r < CUT))
    return i, j, d[i, j]


FULL, VACANT = pair_list(SITES), pair_list(SITES[1:])


def cell_energy(m, pairs, n, shift=None, k_ang=0.0, gradient=False):
    i, j, d = pairs
    if shift is not None:
        u = shift.reshape(n, 3)
        d = d + u[j] - u[i]
    r = np.linalg.norm(d, axis=1)
    unit = d / r[:, None]
    dens = np.bincount(i, rho(r), minlength=n)
    total = m.F(dens).sum() + 0.5 * m.phi(r).sum()
    if k_ang:
        lam = np.zeros((n, 3, 3))
        np.add.at(lam, i, weight(r)[:, None, None]
                  * unit[:, :, None] * unit[:, None, :])
        tr = np.trace(lam, axis1=1, axis2=2)
        q = lam - tr[:, None, None] * np.eye(3) / 3
        total += 0.5 * k_ang * np.sum(q * q)
    if not gradient:
        return total
    pull = (0.5 * m.dphi(r) + m.dF(dens)[i] * drho(r))[:, None] * unit
    g = np.zeros((n, 3))
    np.add.at(g, j, pull)
    np.add.at(g, i, -pull)
    return total, g.ravel()


def vacancy(m, k_ang=0.0):
    n = len(SITES)
    bulk = cell_energy(m, FULL, n, k_ang=k_ang)
    return cell_energy(m, VACANT, n - 1, k_ang=k_ang) - (n - 1) / n * bulk


def relaxed_vacancy(m):
    n = len(SITES)
    start = 0.01 * np.random.default_rng(1).standard_normal(3 * (n - 1))
    res = minimize(lambda u: cell_energy(m, VACANT, n - 1, u, gradient=True),
                   start, jac=True, method='L-BFGS-B',
                   options=dict(maxiter=500, ftol=1e-14, gtol=1e-5))
    assert np.abs(res.jac).max() < 2e-3
    return res.fun - (n - 1) / n * cell_energy(m, FULL, n)


# Density response equals its volume derivative
V = v_sum(NEIGH)
h = 1e-4
slope = (rho(DIST * (1 + h)**(1 / 3)).sum()
         - rho(DIST * (1 - h)**(1 / 3)).sum()) / (2 * h)
assert abs(slope - V) < 1e-6
print(f"lattice parameter {A_LAT:.1f} angstrom, atomic volume {OMEGA:.1f} angstrom^3")
print(f"nearest-neighbour distance {R0:.4f} angstrom, neighbours {len(DIST)}")
print(f"decay numbers: density {DECAY_RHO:.0f}, repulsion {DECAY_PHI:.0f}")
print(f"reference density 1 (dimensionless), V = {V:.4f}")

models = {"square root": Model(0.5), "linear": Model(1.0),
          "power 1.2": Model(1.2), "local dip": Model(0.5, 0.5)}
results = {}
for name, m in models.items():
    c11, c12, c44 = elastic(m, NEIGH, OMEGA)
    predicted = cauchy_formula(m, NEIGH, OMEGA)
    assert abs(c12 - c44 - predicted) < 0.02      # finite-difference error
    assert c11 > c12 and c44 > 0 and c11 + 2 * c12 > 0
    e_coh = m.F(0.0) - site_energy(m, NEIGH)
    dE = (site_energy(m, NEIGH * (1 + h)) - site_energy(m, NEIGH * (1 - h))) / (2 * h)
    assert abs(e_coh - E_COH) < 1e-8 and abs(dE) < 1e-4
    ev = vacancy(m)
    ev_formula = (-0.5 * m.phi(DIST).sum()
                  + np.sum(m.F(1 - rho(DIST)) - m.F(1.0)))
    assert abs(ev - ev_formula) < 1e-7
    ev_rel = relaxed_vacancy(m)
    assert ev_rel <= ev + 1e-6
    results[name] = (c12 - c44, ev, ev_rel)
    print(f"[{name}] A = {m.A:.4f} eV, B = {m.B:.4f} eV, F'' = {m.d2F(1.0):.4f} eV")
    print(f"  C11, C12, C44 = {c11:.2f}, {c12:.2f}, {c44:.2f} GPa")
    print(f"  C12-C44: strained lattice {c12-c44:.2f}, formula {predicted:.2f} GPa")
    print(f"  vacancy energy: unrelaxed {ev:.3f}, relaxed {ev_rel:.3f} eV")
print(f"cohesive energy of all four models {E_COH:.3f} eV")

assert results["square root"][0] > 0 and results["square root"][1] < E_COH
assert abs(results["linear"][0]) < 0.02 and abs(results["linear"][1] - E_COH) < 1e-7
assert results["power 1.2"][0] < 0 and results["power 1.2"][2] > E_COH
# A local dip gives a negative value without a large vacancy energy
assert results["local dip"][0] < 0 and results["local dip"][1] < E_COH

# Shifting a linear term between F and phi leaves a sheared crystal unchanged
base = models["square root"]
sheared = NEIGH @ np.array([[1, .03, 0], [.03, 1, 0], [0, 0, 1.02]])
rs = np.linalg.norm(sheared, axis=1)
c_shift = 1.7
moved = (base.F(rho(rs).sum()) + c_shift * rho(rs).sum()
         + 0.5 * np.sum(base.phi(rs) - 2 * c_shift * rho(rs)))
assert abs(moved - site_energy(base, sheared)) < 1e-12

# Compressed crystal: energy-strain and stress-strain definitions differ
a_small = 3.8
small, omega_s = NEIGH * a_small / A_LAT, a_small**3 / 4


def stress(m, deform):
    vec = small @ deform.T
    r = np.linalg.norm(vec, axis=1)
    f = 0.5 * m.dphi(r) + m.dF(rho(r).sum()) * drho(r)
    return (np.einsum('a,ai,aj->ij', f / r, vec, vec)
            / (omega_s * np.linalg.det(deform)) * GPA)


step = 2e-4
e22 = np.diag([0, step, 0])
e12 = np.array([[0, step / 2, 0], [step / 2, 0, 0], [0, 0, 0]])
one = np.eye(3)
c12_s = (stress(base, one + e22) - stress(base, one - e22))[0, 0] / (2 * step)
c44_s = (stress(base, one + e12) - stress(base, one - e12))[0, 1] / (2 * step)
pressure = -(site_energy(base, small * (1 + h)**(1 / 3))
             - site_energy(base, small * (1 - h)**(1 / 3))) / (2 * h * omega_s) * GPA
_, C12, C44 = elastic(base, small, omega_s)
form_s = cauchy_formula(base, small, omega_s)
assert abs(C12 - C44 - form_s) < 0.03
assert abs(c12_s - c44_s - form_s - 2 * pressure) < 0.03
print(f"[square root, compressed to {a_small:.1f} angstrom] P = {pressure:.2f} GPa")
print(f"  energy-strain C12-C44 = {C12-C44:.2f}, formula {form_s:.2f} GPa")
print(f"  stress-strain c12-c44 = {c12_s-c44_s:.2f}, formula+2P {form_s+2*pressure:.2f} GPa")

# Rectangular d band: energy follows the square root of the second moment
n_el, width = 7.0, 5.0
fermi = -width / 2 + n_el * width / 10
mu2 = quad(lambda x: x * x / width, -width / 2, width / 2)[0]
bond = quad(lambda x: 10 * x / width, -width / 2, fermi)[0]
bond_formula = -np.sqrt(12 * mu2) * n_el * (10 - n_el) / 20
assert abs(bond - bond_formula) < 1e-10
print(f"[rectangular d band] electrons {n_el:.0f}, width {width:.1f} eV")
print(f"  second moment {mu2:.4f} eV^2, bond energy {bond:.4f} eV")

# Angular energy added to the convex square-root model
x2, y2 = NEIGH[:, 0]**2, NEIGH[:, 1]**2
g = weight(DIST) / DIST**2
dg = -g * (DECAY_RHO / R0 + 2 / DIST)
D44 = np.sum(dg * x2 * y2 / DIST + g * x2)
Dp = np.sum(dg * (x2**2 - x2 * y2) / DIST + 2 * g * x2)
plain = elastic(base, NEIGH, OMEGA)
angular = elastic(base, NEIGH, OMEGA, K_ANG)
change = angular - plain
d_c44 = 2 * K_ANG * D44**2 / OMEGA * GPA
d_cp = K_ANG * Dp**2 / (2 * OMEGA) * GPA
d_cauchy = -K_ANG / OMEGA * (Dp**2 / 3 + 2 * D44**2) * GPA
assert abs(change[2] - d_c44) < 0.02
assert abs((change[0] - change[1]) / 2 - d_cp) < 0.02
assert abs(change[0] + 2 * change[1]) < 0.02      # bulk modulus unchanged
assert abs(change[1] - change[2] - d_cauchy) < 0.02
assert angular[1] - angular[2] < 0 < base.d2F(1.0)
ev_ang = vacancy(base, K_ANG)
extra = K_ANG / 3 * np.sum(weight(DIST)**2)
assert abs(ev_ang - results["square root"][1] - extra) < 1e-7
assert ev_ang < E_COH
print(f"[square root + angular term] K = {K_ANG:.1f} eV, D44 = {D44:.4f}, D' = {Dp:.4f}")
print(f"  C11, C12, C44 = {angular[0]:.2f}, {angular[1]:.2f}, {angular[2]:.2f} GPa")
print(f"  formula changes: C44 {d_c44:.2f}, C' {d_cp:.2f}, C12-C44 {d_cauchy:.2f} GPa")
print(f"  bulk modulus: before {(plain[0]+2*plain[1])/3:.2f}, "
      f"after {(angular[0]+2*angular[1])/3:.2f} GPa")
print(f"  C12-C44 from strained lattice = {angular[1]-angular[2]:.2f} GPa")
print(f"  unrelaxed vacancy energy {ev_ang:.3f} eV, angular part {extra:.3f} eV")
print("finished without a failed check")
```

Printed output:

```
lattice parameter 4.0 angstrom, atomic volume 16.0 angstrom^3
nearest-neighbour distance 2.8284 angstrom, neighbours 54
decay numbers: density 5, repulsion 12
reference density 1 (dimensionless), V = -1.7715
[square root] A = 0.1885 eV, B = 5.1352 eV, F'' = 1.2838 eV
  C11, C12, C44 = 177.62, 120.73, 80.39 GPa
  C12-C44: strained lattice 40.34, formula 40.34 GPa
  vacancy energy: unrelaxed 1.477, relaxed 1.455 eV
[linear] A = 0.5264 eV, B = 7.1702 eV, F'' = 0.0000 eV
  C11, C12, C44 = 383.35, 224.49, 224.49 GPa
  C12-C44: strained lattice 0.00, formula 0.00 GPa
  vacancy energy: unrelaxed 4.000, relaxed 3.956 eV
[power 1.2] A = 0.7506 eV, B = 8.5208 eV, F'' = -2.0450 eV
  C11, C12, C44 = 482.41, 255.87, 320.13 GPa
  C12-C44: strained lattice -64.26, formula -64.26 GPa
  vacancy energy: unrelaxed 5.634, relaxed 5.574 eV
[local dip] A = 0.1885 eV, B = 5.1352 eV, F'' = -1.2838 eV
  C11, C12, C44 = 96.93, 40.05, 80.39 GPa
  C12-C44: strained lattice -40.34, formula -40.34 GPa
  vacancy energy: unrelaxed 1.402, relaxed 1.387 eV
cohesive energy of all four models 4.000 eV
[square root, compressed to 3.8 angstrom] P = 33.91 GPa
  energy-strain C12-C44 = 49.42, formula 49.42 GPa
  stress-strain c12-c44 = 117.24, formula+2P 117.24 GPa
[rectangular d band] electrons 7, width 5.0 eV
  second moment 2.0833 eV^2, bond energy -5.2500 eV
[square root + angular term] K = 0.3 eV, D44 = -3.1445, D' = -0.9465
  C11, C12, C44 = 179.41, 119.83, 139.80 GPa
  formula changes: C44 59.41, C' 1.35, C12-C44 -60.30 GPa
  bulk modulus: before 139.69, after 139.69 GPa
  C12-C44 from strained lattice = -19.96 GPa
  unrelaxed vacancy energy 2.688 eV, angular part 1.211 eV
finished without a failed check
```
